# Three Million Failure-Free Tests to Demonstrate One Part per Million

A manufacturer stresses a thousand transistors until each has consumed the equivalent of its service life, and none of their gate oxides breaks down. The customer wants fewer than one failure per million devices. A process with one failure per thousand would give the same clean record with probability about $e^{-1}=0.37$, so the record says almost nothing about parts per million. How many clean tests would be enough?

## The estimate on an envelope

Let $p$ be the probability that a device fails within its life, and $p_0=10^{-6}$ the value to be excluded. If $p=p_0$, then $n$ devices contain $np_0$ failures on average. Rare independent failures follow the Poisson law, so the chance of seeing none is $e^{-np_0}$. A clean record is convincing at 95 percent confidence if a process as bad as $p_0$ would produce it at most one time in twenty:

$$e^{-np_0}\le 0.05 .$$

Since $e^{-3}\approx0.05$, the test must be large enough for the unacceptable process to yield about three failures. Hence $n\approx3/p_0$, or three million devices.

## The controlled derivation

One test means that a device is stressed for the equivalent of its whole life and recorded as passed or failed. I assume that all devices have the same $p$, that they fail independently, that no failure is missed, and that $n$ is fixed beforehand. Only the pass/fail record is used. The allowed error rate is $a=0.05$: whatever the true $p\ge p_0$, the procedure may declare "$p<p_0$" with probability at most $a$.

By independence, the probability of a clean record is the product of $n$ survival probabilities,

$$P_0(p)=(1-p)^n .$$

It decreases with $p$, so among all unacceptable processes the one at $p=p_0$ passes most easily. The requirement is therefore $(1-p_0)^n\le a$. Take logarithms and divide by $\ln(1-p_0)$, which is negative and reverses the inequality:

$$n\ge\frac{\ln a}{\ln(1-p_0)},\qquad n_{\min}=\left\lceil\frac{\ln a}{\ln(1-p_0)}\right\rceil .$$

The brackets denote rounding up to a whole number.

Could a cleverer reading of the record manage with fewer devices? Consider rules without an added lottery, and require them to be sensible in one respect: if a record is accepted, the same record with one failure turned into a pass is accepted too. Any such rule that accepts anything must accept the clean record, because failures can be removed one by one. Its error rate at $p_0$ is then at least $(1-p_0)^n$, which exceeds $a$ when $n<n_{\min}$. Within this class the number is a true minimum.

For small $p_0$ the logarithm gives

$$-\ln(1-p_0)=p_0\left(1+\frac{p_0}{2}+O(p_0^2)\right),$$

and inverting the bracket gives

$$\frac{\ln a}{\ln(1-p_0)}=\ln\frac1a\left(\frac1{p_0}-\frac12+O(p_0)\right).$$

With $\ln(1/a)=\ln20=2.9957$, the right side is 2,995,730.776, and rounding up gives $n_{\min}=2{,}995{,}731$. The envelope estimate of three million is 0.14 percent higher. In 200,000 simulated sequences of tests at $p=p_0$, a fraction 0.0493 had no failure in the first $n_{\min}$ tests. The expected sampling scatter is $\sqrt{0.05\times0.95/200000}=0.0005$, so this agrees with 0.05.

The confidence level enters through a logarithm and the target through its inverse. Going to 99 percent confidence replaces 3.00 by $\ln100=4.61$, while a target ten times lower costs ten times as many devices.

The 95 percent describes the procedure. It is not the probability that $p<p_0$ given this clean record; that would require a prior distribution for $p$.

## Being good is not enough to pass

A process with true probability $p$ passes with probability $(1-p)^n\approx e^{-np}$. At $p=p_0/10$ this is $e^{-0.29957}=0.741$. A process ten times better than required is thus turned away about once in four attempts. For a 95 percent chance of passing,

$$e^{-np}=0.95\quad\Rightarrow\quad p=\frac{-\ln0.95}{n}=\frac{0.0513}{2.996\times10^6}=1.71\times10^{-8},$$

which is 58 times below the target.

A plan that tolerates one failure is kinder to good processes. Its acceptance probability is the sum of the binomial terms for zero and one failure,

$$(1-p)^n+np(1-p)^{n-1}.$$

The derivative with respect to $p$ is $-n(n-1)p(1-p)^{n-2}<0$, so $p_0$ is again the worst case. With $x=np_0$ and small $p_0$, the condition becomes

$$e^{-x}(1+x)=0.05,\qquad x=4.744,$$

or 4.74 million devices. At $p=p_0/10$ the pass probability is now $e^{-0.474}(1+0.474)=0.92$, compared with 0.741 before. The extra 1.75 million devices buy protection against rejecting a good process.

The choice between the plans must precede the data. Suppose the smaller test is run first and is extended to 4.74 million only if it shows a failure. An unacceptable process at $p_0$ then has two ways to pass: a clean first part, with probability 0.05, or one failure in the first part and none in the extension. The second probability is

$$2.996\,e^{-2.996}\,e^{-(4.744-2.996)}=2.996\,e^{-4.744}=0.026 .$$

The total error rate is 0.076, above the promised 0.05.

## What physics can save, and what it cannot

Oxide breakdown offers two ways to reduce the number of specimens. Each adds an assumption to the pass/fail record.

**Area.** Let a large capacitor consist of $k$ device-sized cells, fail when its weakest cell fails, and have independent defects in its cells. It survives with probability $(1-p)^k$, and $M$ capacitors survive with probability $(1-p)^{kM}$. The condition on $kM$ is the earlier condition on $n$, so $M=\lceil n_{\min}/k\rceil$. For $k=100$ this means 29,958 capacitors. The number of objects falls a hundredfold, but the tested oxide area does not. The law misses failures that belong to features absent from the capacitor, such as the edge of a transistor gate.

**Time.** Suppose early failures follow a Weibull law with survival probability

$$S(t)=\exp\left[-(t/\eta)^b\right],$$

where $\eta$ is a time scale and $b$ the slope. For service life $T$, the definition of $p$ gives $1-p=S(T)$, so $(T/\eta)^b=-\ln(1-p)$. If the stress represents $r$ lives instead of one,

$$S(rT)=\exp\left[-r^b(T/\eta)^b\right]=(1-p)^{r^b}.$$

Each device now counts as $r^b$ tests, and the required number is

$$n_r=n\,r^{-b}.$$

With $b=0.5$, ten lives per device reduce the number to $2.996\times10^6/\sqrt{10}=9.47\times10^5$. A small slope makes extra time a poor substitute for extra devices: tenfold stress saves only a factor of 3.2. The saving also rests on $b$, which has to be known down to the early-failure tail.

## A gate oxide of 7 nm

Take a SiO$_2$ gate oxide 7 nm thick, used at 5 MV/cm and tested at 7 MV/cm, both at 398 K. The required life is ten years, or 87,660 h. Let the failure rate clock run faster by one decade per MV/cm. The acceleration factor is then $10^{2}=100$, and one life takes 876.6 h of stress. The full demonstration needs

$$2.996\times10^6\times876.6\ \text{h}=2.63\times10^9\ \text{device-hours}.$$

With a gate area of $10^{-4}$ cm$^2$ per device, the total oxide area is 299.6 cm$^2$. The area is modest; the obstacle is contacting and monitoring three million separate devices for five weeks. This is why the capacitor argument matters: the same area can be divided among about thirty thousand structures.

The same relation $n_r=nr^{-b}$ shows what happens when the stress represents less life than believed. The following comparisons keep $b=0.5$ and change one assumption at a time.

If the true acceleration is 0.8 decade per MV/cm, the 2 MV/cm step has been overrated by 0.4 decade. Then

$$r=10^{-0.4}=0.398,\qquad n_r=\frac{2.996\times10^6}{\sqrt{0.398}}=4.75\times10^6 .$$

If the devices are used at 423 K instead of 398 K, they age faster in service than the test assumed. For a thermally activated rate with activation energy 0.7 eV and Boltzmann constant $k_B$,

$$r=\exp\left[-\frac{0.7\ \text{eV}}{k_B}\left(\frac1{398\ \text{K}}-\frac1{423\ \text{K}}\right)\right]=0.299,$$

and the number becomes $5.48\times10^6$. If both errors occur and the two accelerations multiply, $r=0.398\times0.299=0.119$ and about 8.7 million devices are needed. Someone who runs only three million has then demonstrated about 2.9 parts per million, not one.

A missed failure acts differently. If each failure is detected with probability $h$, independently of the others, a device appears to fail with probability $hp$. Replacing $p_0$ by $hp_0$ in the counting law gives 3.33 million devices for $h=0.9$.

## When lots differ

Devices made together share their history, and $p$ may vary from lot to lot. Suppose the claim concerns the mean of $p$ over the whole process. Write $p=p_0y$ for a process whose mean is at the limit, and let $y$ have a gamma distribution with mean one and shape $s$:

$$g(y)=\frac{s^s}{\Gamma(s)}\,y^{s-1}e^{-sy}.$$

A lot of $m$ tested devices is clean with probability $(1-p_0y)^m\approx e^{-mp_0y}$, with a small absolute error when $p_0y\ll1$. Averaging over lots gives

$$\int_0^\infty g(y)e^{-mp_0y}\,dy=\frac{s^s}{\Gamma(s)}\,\frac{\Gamma(s)}{(s+mp_0)^s}=\left(1+\frac{mp_0}{s}\right)^{-s}.$$

For $L$ independent lots with $N=mL$ devices in total, all are clean with the $L$-th power of this probability. Setting it equal to $a$ and taking the root of order $-Ls$ gives

$$1+\frac{Np_0}{Ls}=a^{-1/(Ls)},\qquad N=\frac{Ls}{p_0}\left(a^{-1/(Ls)}-1\right).$$

For many lots, $a^{-1/(Ls)}=e^{\ln(1/a)/(Ls)}\approx1+\ln(1/a)/(Ls)$, and the earlier result returns. For finite $Ls$ the number is larger, because $e^u-1>u$ for $u>0$.

With $s=1$, thirty lots require 3.15 million devices, an increase of 5 percent. Three lots require $3(20^{1/3}-1)=5.14$ million. A single lot would require $20-1=19$ million: a clean record may simply mean that a good lot was drawn, and testing more of the same lot removes this doubt slowly. At fixed total number, it pays to spread the devices over many lots. These numbers keep the error rate at 0.05 only if $s$ is known. If lots vary more than assumed, the plans sized for $s=1$ fall short: the error rate is 0.18 for three lots at $s=0.3$ and 0.12 for thirty lots at $s=0.1$.

If the claim concerns only the average $\bar p$ of the lots actually sampled, with equal numbers from each, no such penalty arises. Because $\ln(1-p)$ is concave, the sum of $\ln(1-p_i)$ over the lots is at most $L\ln(1-\bar p)$. The chance of a clean record is therefore at most $(1-\bar p)^N$, and the original number suffices. The penalty pays for extending the claim to lots not yet seen.

## Can the stress itself spoil the test?

A higher field shortens the test, but it also drives electrons through the oxide. Their charge may wear out devices that would have survived in service. Since one failure ends the zero-failure demonstration, even rare wearout matters.

In atomic units, let $\phi$ be the barrier height above the Fermi level, $m$ the electron mass in the oxide, and $F$ the force on an electron. An electron with energy $E$ along the field, measured from the Fermi level, sees the barrier $\phi-Fx$. It leaves the barrier at $x_E=(\phi-E)/F$. The WKB transmission is

$$D(E)=\exp\left[-2\int_0^{x_E}\sqrt{2m(\phi-E-Fx)}\,dx\right].$$

With $u=\phi-E-Fx$ and $dx=-du/F$, the integral of $\sqrt u$ from 0 to $\phi-E$ gives $\tfrac23(\phi-E)^{3/2}$, hence

$$D(E)=\exp\left[-\frac{4\sqrt{2m}}{3F}(\phi-E)^{3/2}\right].$$

The incoming electrons are treated as free, with unit mass. Motion across the field is assumed to leave the barrier unchanged. This is an approximation: the mass is smaller in the oxide, so at fixed transverse wave vector the transverse energy would rise there and reduce the transmission. Their current is the sum over wave vectors of velocity, occupation and transmission, with a factor 2 for spin and $(2\pi)^{-3}$ for the density of states. Along the field, velocity times $dk_x$ equals $dE$. Across it, $d^2k=2\pi\,d\varepsilon$, where $\varepsilon$ is the transverse energy. With thermal energy $\theta$, the transverse integral is

$$\int_0^\infty\frac{d\varepsilon}{1+e^{(E+\varepsilon)/\theta}}=\theta\ln\left(1+e^{-E/\theta}\right).$$

The factors combine as $2\times2\pi/(2\pi)^3=1/(2\pi^2)$, so the current density is

$$J=\frac{\theta}{2\pi^2}\int D(E)\ln\left(1+e^{-E/\theta}\right)dE .$$

The integral is evaluated numerically within 1.5 eV of the Fermi level.

Take a barrier of 3.1 eV and $m=0.42$. At the Fermi level and 7 MV/cm the electron leaves the barrier after $3.1\ \text{V}/(7\ \text{MV/cm})=4.4$ nm, inside the 7 nm oxide, so the triangular form applies. The result is $J=1.07\times10^{-7}$ A/cm$^2$. Over 876.6 h the injected charge is

$$Q=1.07\times10^{-7}\times876.6\times3600=0.338\ \text{C/cm}^2 .$$

Let wearout follow a Weibull law in charge, with median $Q_m=10$ C/cm$^2$ and slope 5. The failed fraction is

$$f=1-\exp\left[-\ln2\,(Q/Q_m)^5\right],$$

where $\ln2$ makes $f=1/2$ at the median. For small $Q/Q_m$, $f\approx0.693\,(0.0338)^5=3.1\times10^{-8}$. Among three million devices this means 0.09 expected failures and a 91 percent chance of none.

At 8 MV/cm the stress lasts only 87.7 h, but the current is $8.90\times10^{-6}$ A/cm$^2$, 83 times larger. The charge rises to 2.81 C/cm$^2$. The fifth power turns this factor of 8.3 into nearly $4\times10^4$, and about 3,600 wearout failures are expected. The chance of a clean record is $e^{-3600}$, which the numerical output rounds to zero.

Would such wearout also occur in service? At the Fermi level, the exponent of $D$ is $B/F$. In atomic units $\phi=0.1139$, so $B=\tfrac43\sqrt{0.84}\,(0.1139)^{3/2}=0.0470$, which is 242 MV/cm. Going from 7 to 5 MV/cm raises the exponent from 34.5 to 48.3 and lowers the transmission by about $10^6$. Service lasts only 100 times longer than the test. In this model the charge in service is therefore far smaller, about $4\times10^{-5}$ C/cm$^2$, and the wearout failures at high field are artefacts of the test. This conclusion rests on taking charge as the wearout clock, which here runs about three decades faster per MV/cm between 5 and 7 MV/cm, while the stress time was shortened by only one decade per MV/cm. If wearout were instead driven by the field with the same one decade per MV/cm, each stress would represent one life of wearout as well, and failures seen in the test would also occur in service. Which law holds for a given oxide has to be measured.

The long-stress shortcut meets the same limit. Ten lives at 7 MV/cm inject 3.38 C/cm$^2$, which gives $f\approx0.693\,(0.338)^5=0.0031$. Among the $9.47\times10^5$ devices that the shortcut seemed to require, about 2,900 would wear out.

## How far the example can be trusted

The oxide parameters are rough typical values for a thermally grown oxide of several nanometres, with a test field below the roughly 10 MV/cm at which good oxide breaks down quickly. The acceleration, both Weibull slopes and the median charge depend on process, area and temperature, and must be measured for a real product. The tunnelling model omits the image force, trap-assisted current and the silicon band structure, and the median charge is held equal at both fields. Its currents are order-of-magnitude estimates at best. With the other parameters unchanged, an image force with dielectric constant 2.15 raises them about 13-fold, conserving the transverse wave vector multiplies them by about 0.42, and the exact transmission in place of WKB doubles them for a Fermi energy of 5 eV. The image force alone would turn the 0.09 expected failures at 7 MV/cm into tens of thousands.

That uncertainty matters at 7 MV/cm. Doubling the charge multiplies the wearout failures by $2^5=32$, from 0.09 to 2.9, and the chance of a clean record drops to about 5 percent. The example does not establish 7 MV/cm as safe. The warning at 8 MV/cm is not established either: it vanishes if the charge is overestimated by $3600^{1/5}\approx5$, and an oxide mass of 0.5 in place of 0.42 already lowers the current 17-fold, leaving about 0.003 expected failures. What the model shows is how steeply the count rises with field; for a real oxide the current and the breakdown charge must be measured at both fields.

Real devices also break the assumption of one common $p$. For the lot variation chosen here, that moves the requirement from 3.0 to 5.1 million devices with three lots, but only to 3.15 million with thirty. The three million is thus the price of independent pass/fail evidence under a correctly calibrated stress. Larger structures can carry that evidence in fewer pieces; an overestimated acceleration, shared lot history and missed failures raise the price.

## Table of computed values

```
p0 = 1.0e-06; allowed error a = 0.05; ln(1/a) = 2.9957
Minimum tests, zero failures: 2995731
Series estimate: 2995730.776 tests
Simulated pass fraction at p0: 0.0493
One failure allowed: x = 4.7439, n = 4743865 tests
Pass chance if p = p0/10: 0.741
p for 95 percent pass chance: 1.712e-08; p0/p = 58.4
Oxide thickness: 7.0 nm; temperature: 398 K
Use field: 5.0 MV/cm; test field: 7.0 MV/cm
Field acceleration: 1.0 decade per MV/cm
Life: 10 years = 87660 h
Acceleration factor: 100; stress: 876.6 h
Total stress: 2.626e+09 device-hours
Gate area: 1.0e-04 cm2; total: 299.6 cm2
Structures with 100 times the area: 29958
Early-failure Weibull slope: 0.5
Stress worth 10 lives: 9.473e+05 tests
True acceleration 0.8 decade per MV/cm:
  life fraction 0.398, tests 4.748e+06
Use at 423 K, activation 0.7 eV:
  life fraction 0.299, tests 5.476e+06
Lot variation, gamma shape 1.0:
  3 lots: 5.143e+06 tests in total
  30 lots: 3.150e+06 tests in total
Detected fraction 0.9: 3328590 tests
Barrier: 3.1 eV; oxide mass: 0.42 m_e
Median breakdown charge: 10.0 C/cm2
Wearout Weibull slope: 5.0
At 7.0 MV/cm: stress 876.6 h, J = 1.07e-07 A/cm2
  charge 0.338 C/cm2, wearout failures 0.0914
  chance of no wearout failure: 0.913
At 8.0 MV/cm: stress 87.7 h, J = 8.90e-06 A/cm2
  charge 2.808 C/cm2, wearout failures 3.63e+03
  chance of no wearout failure: 0
```
